Dear colleague,

Suppose you hand me the electron density of a molecule and ask for the charge on each atom. To answer, I need a rule for dividing the density among the nuclei. In the seven problems below I derive Hirshfeld's rule from the demand that the atoms in the molecule depart as little as possible from a set of reference atoms, work out what the rule does to the charges, and apply it to a model of water.

Here are my conventions. The nuclei are fixed at positions $\mathbf R_A$ and have atomic numbers $Z_A$. Densities count electrons per volume, charges are in units of the elementary charge $e$, and lengths are in Bohr radii $a_0$. An integral without limits runs over all space, and I take every integral that occurs to be finite. The molecular density $\rho(\mathbf r)$ is continuous and positive and holds $N=\int\rho$ electrons. A *partition* is a set of continuous densities $\rho_A\ge0$ with

$$\sum_A\rho_A(\mathbf r)=\rho(\mathbf r)\quad\text{at every point.}\tag{1}$$

Atom $A$ then has the population $N_A=\int\rho_A$ and the charge $q_A=Z_A-N_A$.

On each nucleus I also place a continuous, positive reference density $\rho_A^0$, the *pro-atom*, with population $N_A^0$ and charge $q_A^0=Z_A-N_A^0$. The sum $\rho^0=\sum_A\rho_A^0$ is the *promolecule*, and $\Delta\rho=\rho-\rho^0$ is the *deformation density*. I require $\sum_AN_A^0=N$ throughout, so that $\int\Delta\rho=0$. Logarithms are natural, and $0\ln0=0$.

## Problem 1. A measure of information loss

*Define the information loss of a density $u\ge0$ relative to a reference $v>0$ as*

$$D[u|v]=\int u\ln\frac uv .$$

*Show that if both densities hold the same number $M$ of electrons, $D$ is non-negative and limits how far they can differ.*

**Solution.** Consider, for $t>0$, the function

$$h(t)=t\ln t-t+1-\frac{3(t-1)^2}{2(t+2)} .$$

It has $h(1)=h'(1)=0$, and its second derivative is

$$h''(t)=\frac1t-\frac{27}{(t+2)^3}=\frac{(t-1)^2(t+8)}{t(t+2)^3}\ge0 .$$

A convex function lies above its tangent, so $h\ge0$, and by continuity this extends to $t=0$. Put $t=u/v$ and multiply by $v$:

$$u\ln\frac uv-u+v\;\ge\;\frac{3(u-v)^2}{2(u+2v)}\;\ge\;0 .\tag{2}$$

The left side therefore vanishes for $u=v$ and is positive otherwise. When the two densities have equal integrals, the left side integrates to $D$. The Cauchy–Schwarz inequality then gives

$$\left(\int|u-v|\right)^2\le\int\frac{3(u-v)^2}{2(u+2v)}\;\int\frac{2(u+2v)}3\;\le\;2M\,D[u|v],\tag{3}$$

because the last integral equals $2M$. This is Pinsker's inequality. It shows that $D\ge0$ and that a small loss forces the two densities to be close.

## Problem 2. The partition of least loss

*For given $\rho$ and given pro-atoms, minimise*

$$I=\sum_A\int\rho_A\ln\frac{\rho_A}{\rho_A^0}$$

*subject to (1). Show that the minimum is global and unique, and find its value.*

**Solution.** The constraint holds at each point, so its Lagrange multiplier is a function $\lambda(\mathbf r)$. Varying $I-\int\lambda\,(\sum_A\rho_A-\rho)$ with respect to $\rho_A$ gives

$$\ln\frac{\rho_A}{\rho_A^0}+1=\lambda(\mathbf r).$$

The right side carries no atomic label. At a given point, every atom is thus its pro-atom multiplied by one common factor $e^{\lambda-1}$. Summing over the atoms and using (1) fixes that factor as $\rho/\rho^0$, so

$$\rho_A=w_A\,\rho,\qquad w_A=\frac{\rho_A^0}{\sum_B\rho_B^0}.\tag{4}$$

This is the Hirshfeld partition. The weights $w_A$ are positive and add up to one: each atom takes the same share of the molecular density as its pro-atom has of the promolecule.

To see that this stationary point is the minimum, take any partition and split the logarithm as

$$\ln\frac{\rho_A}{\rho_A^0}=\ln\frac{\rho}{\rho^0}+\ln\frac{\rho_A}{w_A\rho}.$$

Multiply by $\rho_A$, sum and integrate. By (1) the first term gives $D[\rho|\rho^0]$. To the second I may add $\sum_A(w_A\rho-\rho_A)$, which is zero at every point:

$$I=D[\rho|\rho^0]+\sum_A\int\left(\rho_A\ln\frac{\rho_A}{w_A\rho}-\rho_A+w_A\rho\right).\tag{5}$$

The first term does not depend on the partition. By (2), each integrand in the second is positive wherever $\rho_A\ne w_A\rho$ and zero elsewhere. Hence (4) is the unique global minimum, and the least loss is

$$L=\int\rho\ln\frac{\rho}{\rho^0}.\tag{6}$$

The Hirshfeld atoms together lose as much information relative to their pro-atoms as the undivided molecule loses relative to the promolecule. Every other partition loses more.

## Problem 3. The charges

*Express the Hirshfeld charges through the deformation density. For a neutral molecule with neutral pro-atoms, bound them in terms of $L$.*

**Solution.** Insert $\rho=\rho^0+\Delta\rho$ into (4). Since $w_A\rho^0=\rho_A^0$, the atomic density is $\rho_A=\rho_A^0+w_A\Delta\rho$. Integrating and subtracting from $Z_A$ gives

$$q_A=q_A^0-\int w_A\,\Delta\rho .\tag{7}$$

For neutral pro-atoms, $q_A^0=0$ and

$$q_A=-\int w_A\,(\rho-\rho^0).\tag{8}$$

The minus sign says that electrons gained in the region where $w_A$ is large make the atom negative. The charges add up to $-\int\Delta\rho=0$, as they must for a neutral molecule.

Now take absolute values in (8), use $\sum_Aw_A=1$, and apply (3) with $M=N$:

$$\sum_A|q_A|\le\int|\Delta\rho|\le\sqrt{2NL}.\tag{9}$$

You can read off the first reason for small charges. The superposition of neutral pro-atoms produces no charge at all, however strongly they overlap and however different their sizes. A charge requires a deformation, and its size is limited by the square root of the very quantity that the partition minimises.

## Problem 4. How much of a known charge is recovered

*Write each pro-atom as $\rho_A^0=N_A^0f_A$, with a fixed positive shape $f_A$ normalised to one. Suppose that the molecular density is built from the same shapes, $\rho=\sum_An_Af_A$ with $n_A>0$, so that it has built-in charges $Q_A=Z_A-n_A$. Compare the Hirshfeld charges with the $Q_A$.*

**Solution.** The deformation density is

$$\Delta\rho=\sum_B(n_B-N_B^0)f_B=-\sum_B(Q_B-q_B^0)f_B .$$

Putting this into (7) gives

$$q_A=q_A^0+\sum_BK_{AB}\,(Q_B-q_B^0),\qquad K_{AB}=\int w_Af_B .\tag{10}$$

The element $K_{AB}$ is the fraction of an electron in the shape $f_B$ that the partition hands to atom $A$. All elements are positive, and $\sum_AK_{AB}=1$ because the weights add up to one.

For a neutral molecule with neutral pro-atoms, (10) reduces to $q_A=\sum_BK_{AB}Q_B$. Unless the $Q_B$ all vanish, they include both signs. Each sum then contains terms that partly cancel, and the triangle inequality is strict:

$$\sum_A|q_A|<\sum_A\sum_BK_{AB}|Q_B|=\sum_B|Q_B| .$$

This is the second reason for small charges. The weights overlap, so part of the electron excess on a negative atom is assigned to its positive neighbours, and part of their deficit is assigned to it.

Equation (10) also exposes the dependence on the reference. Had I chosen pro-atoms with $q_A^0=Q_A$, the sum in (10) would vanish and I would find $q_A=Q_A$. One and the same density thus yields different charges for different reference populations.

## Problem 5. Letting the density choose the reference

*Keep the shapes $f_A$ fixed and assume that they are linearly independent, but let $\rho$ be general again. Minimise $I$ with respect to the reference populations as well. Show that this leads to the condition $N_A^0=N_A$, that iterating it cannot increase the loss, and that at most one set of positive populations satisfies it.*

**Solution.** For any partition with positive populations, write $\rho_A/\rho_A^0$ as the product of $\rho_A/(N_Af_A)$ and $N_A/N_A^0$. The loss separates into a shape term and a population term:

$$I=\sum_AD[\rho_A|N_Af_A]+\sum_AN_A\ln\frac{N_A}{N_A^0}.\tag{11}$$

The reference populations appear in the second sum alone. Apply (2) with $u=N_A$ and $v=N_A^0$, and sum over the atoms. Both sets of populations add up to $N$, so the second sum is non-negative, and it vanishes precisely when

$$N_A^0=N_A\quad\text{for every atom.}\tag{12}$$

This is the condition of the iterative Hirshfeld method. Changing the reference changes the weights, so I alternate two minimisations: partition the density by (4), then adopt the resulting populations as the new reference. With $N_A^{(k)}$ the reference populations at step $k$,

$$N_A^{(k+1)}=\int\rho\,\frac{N_A^{(k)}f_A}{\sum_BN_B^{(k)}f_B}.\tag{13}$$

The step keeps the populations positive and conserves their sum.

Let $L_k$ be the least loss (6) for the reference of step $k$. Updating the reference while holding the atomic densities fixed removes the second sum in (11). Partitioning anew cannot raise the loss, by Problem 2. Therefore

$$L_{k+1}\le L_k-\sum_AN_A^{(k+1)}\ln\frac{N_A^{(k+1)}}{N_A^{(k)}},$$

and the loss falls at every step that changes the populations.

For uniqueness, regard $L$ as a function of the reference populations. Differentiating (6) gives

$$\frac{\partial L}{\partial N_A^0}=-\int\frac{\rho f_A}{\rho^0}=-\frac{N_A}{N_A^0},\qquad\frac{\partial^2L}{\partial N_A^0\,\partial N_B^0}=\int\frac{\rho f_Af_B}{(\rho^0)^2}.$$

For any non-zero set of numbers $\xi_A$, the quadratic form of the second derivatives is $\int\rho\,(\sum_A\xi_Af_A/\rho^0)^2$, which is positive because the shapes are linearly independent. Thus $L$ is strictly convex. Where (12) holds, all first derivatives equal $-1$, so $L$ is stationary under changes that conserve $\sum_AN_A^0$. A strictly convex function has at most one such point on the convex set of positive populations with sum $N$, and that point is its minimum.

A self-consistent set of positive populations is therefore fixed by the density and the shapes, with no trace of the starting populations. For the density of Problem 4 it is $N_A^0=n_A$, where $\rho^0=\rho$ and $L=0$.

## Problem 6. Water with one-exponential pro-atoms

*Place two hydrogen nuclei, labelled 1 and 2, at a distance $R$ from an oxygen nucleus, with bond angle $\theta$. Give each atom the shape*

$$f_A=\frac{a_A^3}{8\pi}\,e^{-a_Ar_A},\qquad r_A=|\mathbf r-\mathbf R_A|,$$

*with exponents $a_{\rm O}$ for oxygen and $a_{\rm H}$ for both hydrogens. With $g=(f_1+f_2)/2$, take the model density and the promolecule to be*

$$\rho=(8+\delta)f_{\rm O}+(2-\delta)g,\qquad\rho^0=(8+x)f_{\rm O}+(2-x)g,$$

*where $0<\delta<2$ and $-8<x<2$. Reduce the Hirshfeld charges to one integral and prove that the iteration converges.*

**Solution.** The shapes are normalised, since $\int_0^\infty4\pi r^2e^{-ar}\,dr=8\pi/a^3$, and both densities hold ten electrons. The model has $\delta$ electrons moved from the hydrogens to the oxygen, so $Q_{\rm O}=-\delta$ and $Q_{\rm H}=\delta/2$. The reference assumes a transfer $x$, with $x=0$ for neutral pro-atoms. By mirror symmetry and neutrality the Hirshfeld charges have the form $q_{\rm O}=-y$ and $q_{\rm H}=y/2$.

The deformation density is $\Delta\rho=(\delta-x)(f_{\rm O}-g)$, so (7) gives

$$y=x+\kappa(x)\,(\delta-x),\qquad\kappa(x)=\int w_{\rm O}\,(f_{\rm O}-g),\tag{14}$$

with $w_{\rm O}=(8+x)f_{\rm O}/\rho^0$. The factor $\kappa$ is the fraction of the difference between the built-in and the assumed transfer that the partition recovers.

Define the share of a hydrogen shape that is handed to oxygen,

$$m(x)=\int w_{\rm O}f_1=\int w_{\rm O}\,g ,$$

where the two forms agree by symmetry. The identity $\int w_{\rm O}\rho^0=8+x$ reads $(8+x)\int w_{\rm O}f_{\rm O}+(2-x)m=8+x$. Solving it for $\int w_{\rm O}f_{\rm O}$ and subtracting $m$ gives

$$\kappa(x)=1-\frac{10\,m(x)}{8+x}.\tag{15}$$

Since $m>0$, we have $\kappa<1$.

For a lower bound, note that $f_{\rm O}-g$ integrates to zero, so I may subtract a constant from $w_{\rm O}$ in (14). Direct substitution shows that

$$w_{\rm O}-\frac{8+x}{10}=\frac{(8+x)(2-x)}{10}\,\frac{f_{\rm O}-g}{\rho^0},$$

and therefore

$$\kappa(x)=\frac{(8+x)(2-x)}{10}\int\frac{(f_{\rm O}-g)^2}{\rho^0}>0 .$$

The inequality is strict because $f_{\rm O}$ and $g$ have their cusps at different points and so cannot coincide.

With $0<\kappa<1$, equation (14) puts $y$ strictly between $x$ and $\delta$ whenever these differ. The Hirshfeld charge is pulled towards the charge of its reference. In particular, neutral pro-atoms give $q_{\rm O}=-\kappa(0)\,\delta$, which has the sign of the built-in charge and a smaller magnitude.

The iteration (13) takes $y$ as the next $x$, so

$$\delta-x_{k+1}=\bigl[1-\kappa(x_k)\bigr](\delta-x_k).\tag{16}$$

The sequence moves monotonically towards $\delta$ without passing it, and hence has a limit. As $\kappa$ is continuous, the limit satisfies $\kappa(x)(\delta-x)=0$, and as $\kappa$ is positive, it equals $\delta$. This holds for every starting value in $-8<x<2$.

## Problem 7. The numbers for the model

*Take as assumed parameters a bond length $R$ = 1.8 $a_0$, a bond angle $\theta$ = 105°, exponents $a_{\rm O}$ = 3 $a_0^{-1}$ and $a_{\rm H}$ = 2 $a_0^{-1}$, and a transfer $\delta$ = 0.6. Find the charges for neutral pro-atoms and for an ionic reference with $x$ = 1. Follow the iteration from the neutral start, and find how much of the dipole moment the charges carry.*

**Solution.** Use spherical coordinates centred on hydrogen 1, with the polar axis pointing to the oxygen. Let $r$ be the radius, $c$ the cosine of the polar angle and $\varphi$ the azimuth, measured from the half-plane that contains hydrogen 2. That nucleus lies at the distance $d=2R\sin(\theta/2)$ and the polar angle $\beta=(\pi-\theta)/2$. The distances of a point from the other two nuclei are given by

$$r_{\rm O}^2=r^2+R^2-2rRc,$$

$$r_2^2=r^2+d^2-2rd\left(c\cos\beta+\sqrt{1-c^2}\,\sin\beta\cos\varphi\right),$$

and the one integral we need is

$$m(x)=\int_0^\infty r^2dr\int_{-1}^1dc\int_0^{2\pi}d\varphi\;\frac{(8+x)f_{\rm O}\,f_1}{(8+x)f_{\rm O}+(1-x/2)(f_1+f_2)}.$$

I evaluate it by numerical quadrature. For the radius I put $r=sj^2$, with $s$ = 0.025 $a_0$, and use the trapezoidal rule in $j$ on the points $j=0,1,\dots,20$. For the angles I use the five-point Gauss–Legendre rule in $c$ and eight equally spaced azimuths.

For neutral pro-atoms I find $m(0)$ = 0.35, and (15) gives $\kappa(0)$ = 0.56. The Hirshfeld charges are then $q_{\rm O}$ = -0.34 and $q_{\rm H}$ = 0.17, against the built-in values -0.60 and 0.30.

For the ionic reference, $\kappa$ = 0.48, and (14) gives $q_{\rm O}$ = -0.81 and $q_{\rm H}$ = 0.40. These exceed the built-in charges in magnitude. The density is the same in both calculations, so the whole shift of 0.47 in the oxygen charge comes from the reference.

Starting from neutral pro-atoms, the iteration (16) runs as follows. The charges in each row supply the reference of the next.

| Step $k$ | Reference $x_k$ | $\kappa(x_k)$ | $q_{\rm O}$ | $q_{\rm H}$ |
|---|---|---|---|---|
| 0 | 0 | 0.56 | -0.34 | 0.17 |
| 1 | 0.34 | 0.54 | -0.48 | 0.24 |
| 2 | 0.48 | 0.53 | -0.54 | 0.27 |
| 3 | 0.54 | 0.52 | -0.57 | 0.29 |
| limit | 0.60 | 0.52 | -0.60 | 0.30 |

By (16), the ratio of successive distances from the limit tends to $1-\kappa(\delta)$ = 0.48.

The dipole moment $\boldsymbol\mu=\sum_AZ_A\mathbf R_A-\int\mathbf r\,\rho$ is a property of the nuclei and the density, independent of the partition. Inserting (1) splits it into a point-charge part and atomic dipoles:

$$\boldsymbol\mu=\sum_Aq_A\mathbf R_A-\sum_A\int(\mathbf r-\mathbf R_A)\,\rho_A .$$

Our density is a sum of spheres centred on the nuclei, so $\boldsymbol\mu=\sum_AQ_A\mathbf R_A$. It points along the bisector of the bond angle and has the magnitude $\delta R\cos(\theta/2)$ = 0.66 $ea_0$. The charges from neutral pro-atoms carry the fraction $\kappa(0)$ of it, or 0.37 $ea_0$. The remaining 0.29 $ea_0$ resides in the dipoles of the Hirshfeld atoms, which the factor $\rho/\rho^0$ has made non-spherical.

These numbers belong to the model: they rest on the assumed parameters and on a density built from the same fixed exponentials as the pro-atoms. Under those premises, imposing $N_A^0=N_A$ takes the information loss to zero, makes the atoms spherical again, and gives you back the built-in charges together with the whole dipole moment.